\section*{Kanzaki lattice statics and the diffuse amplitude of a solid solution}

\subsection*{Premises and conventions}

I take a binary alloy A$_{1-c}$B$_c$ on a cubic Bravais lattice with $N$ sites $\mathbf R$, periodic boundaries and volume $\Omega$ per site. Each site holds one atom. The occupation $\sigma_{\mathbf R}$ is 1 for B and 0 for A, and I write
\begin{equation}
\delta_{\mathbf R}=\sigma_{\mathbf R}-c ,\qquad \sum_{\mathbf R}\delta_{\mathbf R}=0 .
\label{delta}
\end{equation}
The second relation says that every configuration has the same composition. Atoms rest at $\mathbf R+\mathbf u_{\mathbf R}$, so thermal motion is left out. Angle brackets denote an average over configurations, whose statistics I take to be invariant under lattice translations.

My premises about the energy are these.
\begin{enumerate}
\item The energy is a smooth function of the displacements and can be extended smoothly to occupations between 0 and 1.
\item The reference crystal has $\sigma_{\mathbf R}=c$ on every site, and its lattice parameter $a$ makes its stress vanish.
\item The energy is expanded about this reference to second order in $\delta$ and $\mathbf u$ taken together.
\item The reference crystal is mechanically stable.
\end{enumerate}

In the reference crystal all sites are equivalent centres of inversion, so no site carries a force. Hence there is no term linear in $\mathbf u$, and the expansion reads
\begin{equation}
E=E_0[\delta]+\frac12\sum_{\mathbf R,\mathbf R'}\mathbf u_{\mathbf R}\cdot\Phi(\mathbf R-\mathbf R')\,\mathbf u_{\mathbf R'}
-\sum_{\mathbf R,\mathbf R'}\mathbf F(\mathbf R-\mathbf R')\cdot\mathbf u_{\mathbf R}\,\delta_{\mathbf R'} .
\label{energy}
\end{equation}
Here $E_0$ collects the terms without displacements. The vector $\mathbf F(\mathbf R-\mathbf R')$ is the Kanzaki force: the force on the undisplaced atom at $\mathbf R$ per unit of excess occupation at $\mathbf R'$.

Two symmetries restrict the coefficients. A common translation of all atoms leaves $E$ unchanged for any $\delta$, which gives
\begin{equation}
\sum_{\mathbf R}\Phi(\mathbf R)=0,\qquad \sum_{\mathbf R}\mathbf F(\mathbf R)=0 .
\label{trans}
\end{equation}
Inversion through a site of the reference crystal reverses displacements and forces, which gives
\begin{equation}
\Phi(-\mathbf R)=\Phi(\mathbf R),\qquad \mathbf F(-\mathbf R)=-\mathbf F(\mathbf R) .
\label{inv}
\end{equation}

For any lattice function $g_{\mathbf R}$ I use the transform
\begin{equation}
\tilde g(\mathbf q)=\sum_{\mathbf R}g_{\mathbf R}\,e^{i\mathbf q\cdot\mathbf R} .
\label{ft}
\end{equation}

\subsection*{Relaxation}

Setting the derivative of \eqref{energy} with respect to $\mathbf u_{\mathbf R}$ to zero gives the force balance
\begin{equation}
\sum_{\mathbf R'}\Phi(\mathbf R-\mathbf R')\,\mathbf u_{\mathbf R'}=\sum_{\mathbf R'}\mathbf F(\mathbf R-\mathbf R')\,\delta_{\mathbf R'} .
\label{balance}
\end{equation}
I multiply by $e^{i\mathbf q\cdot\mathbf R}=e^{i\mathbf q\cdot(\mathbf R-\mathbf R')}e^{i\mathbf q\cdot\mathbf R'}$ and sum over $\mathbf R$. Both sides are convolutions, so they become products:
\begin{equation}
D(\mathbf q)\,\tilde{\mathbf u}(\mathbf q)=\tilde{\mathbf F}(\mathbf q)\,\tilde\delta(\mathbf q),\qquad
D(\mathbf q)=\sum_{\mathbf R}\Phi(\mathbf R)\,e^{i\mathbf q\cdot\mathbf R} .
\label{fourierbalance}
\end{equation}
By premise 4, $D(\mathbf q)$ is positive definite unless $\mathbf q$ is a reciprocal-lattice vector. For all other $\mathbf q$ it can be inverted:
\begin{equation}
\tilde{\mathbf u}(\mathbf q)=\mathbf w(\mathbf q)\,\tilde\delta(\mathbf q),\qquad
\mathbf w(\mathbf q)=D(\mathbf q)^{-1}\tilde{\mathbf F}(\mathbf q) .
\label{w}
\end{equation}

By \eqref{inv} the cosine part of $\tilde{\mathbf F}$ cancels between $\mathbf R$ and $-\mathbf R$, while $D$ is real and even. I therefore split off the factor $i$:
\begin{equation}
\mathbf w(\mathbf q)=i\,\mathbf W(\mathbf q),\qquad
\mathbf W(\mathbf q)=D(\mathbf q)^{-1}\sum_{\mathbf R}\mathbf F(\mathbf R)\sin(\mathbf q\cdot\mathbf R) .
\label{W}
\end{equation}
The vector $\mathbf W$ is real, has the dimension of a length, and obeys
\begin{equation}
\mathbf W(-\mathbf q)=-\mathbf W(\mathbf q),\qquad \mathbf W(\mathbf q+\mathbf G)=\mathbf W(\mathbf q)
\label{Wsym}
\end{equation}
for every reciprocal-lattice vector $\mathbf G$. The second relation holds because $e^{i\mathbf G\cdot\mathbf R}=1$.

\subsection*{The force dipole from the lattice-parameter slope}

The first moment of the Kanzaki forces is the force dipole
\begin{equation}
P_{ij}=\sum_{\mathbf R}F_i(\mathbf R)\,R_j .
\label{P}
\end{equation}
To fix it I change the composition uniformly by $dc$ and let the crystal strain. For this step I drop the constraint in \eqref{delta} and set $\delta_{\mathbf R}=dc$ on every site.

With \eqref{trans} the coupling term of \eqref{energy} can be written with relative displacements,
\begin{equation}
-\sum_{\mathbf R'}\delta_{\mathbf R'}\sum_{\mathbf R}\mathbf F(\mathbf R-\mathbf R')\cdot(\mathbf u_{\mathbf R}-\mathbf u_{\mathbf R'}) ,
\label{relative}
\end{equation}
and this form is well defined for a homogeneously strained crystal. There $u_{\mathbf R,i}-u_{\mathbf R',i}=\varepsilon_{ij}(R_j-R'_j)$, with repeated indices summed, so the coupling energy per site is $-P_{ij}\varepsilon_{ij}\,dc$. A rigid rotation costs no energy, so $P_{ij}$ has no antisymmetric part. The elastic constants are defined by the strain energy $\frac12\Omega C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}$ per site. On a Bravais lattice the inversion symmetry of each site leaves no internal displacement to relax in addition. The energy per site that depends on strain is thus
\begin{equation}
e(\varepsilon)=\frac12\Omega C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}-P_{ij}\varepsilon_{ij}\,dc .
\label{strainenergy}
\end{equation}
At zero external stress its derivative vanishes, which gives
\begin{equation}
P_{ij}=\Omega\,C_{ijkl}\,\frac{d\varepsilon_{kl}}{dc} .
\label{dipole}
\end{equation}

In a cubic crystal the strain is a dilation, $d\varepsilon_{kl}/dc=\eta\,\delta_{kl}$, where $\delta_{kl}$ is the Kronecker symbol and
\begin{equation}
\eta=\frac1a\frac{da}{dc} .
\label{eta}
\end{equation}
With the bulk modulus $B=(C_{11}+2C_{12})/3$ I obtain
\begin{equation}
P_{ij}=P\,\delta_{ij},\qquad P=3\Omega B\eta .
\label{Pcubic}
\end{equation}
The slope therefore fixes one moment of $\mathbf F(\mathbf R)$. It fixes the forces themselves once a further premise leaves a single free parameter in them, as in the model below.

\subsection*{The diffuse amplitude and intensity}

The atoms scatter with real factors $f_A$ and $f_B$. I define
\begin{equation}
\bar f=(1-c)f_A+c f_B,\qquad \Delta f=f_B-f_A ,
\label{f}
\end{equation}
so the atom on site $\mathbf R$ has the factor $\bar f+\Delta f\,\delta_{\mathbf R}$. In the kinematic description the amplitude at scattering vector $\mathbf Q$ is
\begin{equation}
A(\mathbf Q)=\sum_{\mathbf R}(\bar f+\Delta f\,\delta_{\mathbf R})\,e^{i\mathbf Q\cdot(\mathbf R+\mathbf u_{\mathbf R})} .
\label{A}
\end{equation}

To keep the orders apart I attach a factor $\lambda$ to every $\delta_{\mathbf R}$. By \eqref{w} the displacements are then also proportional to $\lambda$. The term of order zero, $\bar f\sum_{\mathbf R}e^{i\mathbf Q\cdot\mathbf R}$, vanishes unless $\mathbf Q$ is a reciprocal-lattice vector. Away from these points the leading term is of order $\lambda$:
\begin{equation}
A_1(\mathbf Q)=\sum_{\mathbf R}\left(\Delta f\,\delta_{\mathbf R}+i\bar f\,\mathbf Q\cdot\mathbf u_{\mathbf R}\right)e^{i\mathbf Q\cdot\mathbf R} .
\label{A1}
\end{equation}
I write $\mathbf Q=\mathbf G+\mathbf q$. The phase factor then depends on $\mathbf q$ alone, while the scalar product with $\mathbf u_{\mathbf R}$ keeps the full $\mathbf Q$. Inserting \eqref{w} and \eqref{W} gives
\begin{equation}
A_1(\mathbf Q)=\left[\Delta f+i\bar f\,\mathbf Q\cdot\mathbf w(\mathbf q)\right]\tilde\delta(\mathbf q)
=\left[\Delta f-\bar f\,\mathbf Q\cdot\mathbf W(\mathbf q)\right]\tilde\delta(\mathbf q) .
\label{A1final}
\end{equation}
The bracket is real, so the composition part and the displacement part interfere.

For the intensity I need $\langle|\tilde\delta(\mathbf q)|^2\rangle$. The variance on one site is $c(1-c)^2+(1-c)c^2=c(1-c)$. The Warren--Cowley parameters $\alpha_{\mathbf R}$ are defined by
\begin{equation}
\langle\delta_{\mathbf R'}\delta_{\mathbf R'+\mathbf R}\rangle=c(1-c)\,\alpha_{\mathbf R},\qquad \alpha_{\mathbf 0}=1 .
\label{WC}
\end{equation}
Translation invariance turns the double sum in $\langle|\tilde\delta|^2\rangle$ into $N$ equal single sums:
\begin{equation}
\langle|\tilde\delta(\mathbf q)|^2\rangle=N c(1-c)\,\alpha(\mathbf q),\qquad
\alpha(\mathbf q)=\sum_{\mathbf R}\alpha_{\mathbf R}\,e^{i\mathbf q\cdot\mathbf R} .
\label{alpha}
\end{equation}
Since $\alpha_{-\mathbf R}=\alpha_{\mathbf R}$ by \eqref{WC}, $\alpha(\mathbf q)$ is real and even. The intensity to order $\lambda^2$ is
\begin{equation}
I(\mathbf Q)=N c(1-c)\,\alpha(\mathbf q)\left[\Delta f-\bar f\,\mathbf Q\cdot\mathbf W(\mathbf q)\right]^2 .
\label{I}
\end{equation}
No term of this order is missing: the second-order amplitude could enter at order $\lambda^2$ through its product with the zero-order amplitude, and that one vanishes here.

\subsection*{Which part of the intensity is odd}

The cross term in \eqref{I} contains
\begin{equation}
-2\Delta f\,\bar f\,\mathbf Q\cdot\mathbf W(\mathbf q)=-2\Delta f\,\bar f\left[\mathbf G\cdot\mathbf W(\mathbf q)+\mathbf q\cdot\mathbf W(\mathbf q)\right] .
\label{cross}
\end{equation}
By \eqref{Wsym} the first part is odd in $\mathbf q$ and the second is even. To find the skew of a peak I compare two points placed symmetrically about its centre.

Let $\mathbf Q_0$ be a point for which $2\mathbf Q_0$ is a reciprocal-lattice vector. This covers the Bragg points and also some points between them. With \eqref{Wsym},
\begin{equation}
\mathbf W(\mathbf Q_0-\boldsymbol\kappa)=-\mathbf W(-\mathbf Q_0+\boldsymbol\kappa)=-\mathbf W(\mathbf Q_0+\boldsymbol\kappa) ,
\label{oddQ0}
\end{equation}
where the last step adds $2\mathbf Q_0$ to the argument. The same two steps applied to $\alpha$, which is even and periodic, give $\alpha(\mathbf Q_0-\boldsymbol\kappa)=\alpha(\mathbf Q_0+\boldsymbol\kappa)$. So $\mathbf W$ is odd and $\alpha$ is even about $\mathbf Q_0$.

I now take $f_A$ and $f_B$ to be the same at both points and abbreviate $\mathbf W=\mathbf W(\mathbf Q_0+\boldsymbol\kappa)$. The brackets of \eqref{I} at the two points are
\begin{equation}
(\Delta f-\bar f\boldsymbol\kappa\cdot\mathbf W)\mp\bar f\,\mathbf Q_0\cdot\mathbf W ,
\label{brackets}
\end{equation}
with the upper sign at $\mathbf Q_0+\boldsymbol\kappa$. The difference of their squares gives the skew:
\begin{equation}
I(\mathbf Q_0+\boldsymbol\kappa)-I(\mathbf Q_0-\boldsymbol\kappa)=
-4Nc(1-c)\,\alpha(\mathbf Q_0+\boldsymbol\kappa)\,\bar f\,(\Delta f-\bar f\boldsymbol\kappa\cdot\mathbf W)\,\mathbf Q_0\cdot\mathbf W .
\label{skew}
\end{equation}
It contains the odd part of the cross term and the odd part of the squared displacement term.

\subsection*{A nearest-neighbour fcc model}

To evaluate $\mathbf W$ I add a model premise: the atoms of an fcc crystal are joined by central springs of constant $k$ between nearest neighbours. The mean bond length is $d=a/\sqrt2$, and the bond between $\mathbf R$ and $\mathbf R'$ has the natural length
\begin{equation}
\ell_0=d\left[1+\frac{\eta}{2}(\delta_{\mathbf R}+\delta_{\mathbf R'})\right] .
\label{natural}
\end{equation}
A uniform change $\delta_{\mathbf R}=dc$ lengthens all natural lengths by the factor $1+\eta\,dc$. A uniform dilation then satisfies every bond, so $\eta$ is indeed the slope \eqref{eta}.

Let $\mathbf n$ be the unit vector from $\mathbf R'$ to $\mathbf R$. To second order in $\delta$ and $\mathbf u$ together the bond energy is
\begin{equation}
\frac k2\left[\mathbf n\cdot(\mathbf u_{\mathbf R}-\mathbf u_{\mathbf R'})-\frac{\eta d}{2}(\delta_{\mathbf R}+\delta_{\mathbf R'})\right]^2 ,
\label{bond}
\end{equation}
because the second-order change of the bond length is multiplied by a stretch that is itself of first order. The coefficient of $\mathbf u_{\mathbf R}\delta_{\mathbf R'}$ gives the Kanzaki force on each of the twelve neighbours,
\begin{equation}
\mathbf F(\mathbf R)=F_0\,\mathbf n,\qquad F_0=\frac{k\eta d}{2} .
\label{F0}
\end{equation}
The terms $\mathbf u_{\mathbf R}\delta_{\mathbf R}$ cancel, since the twelve vectors $\mathbf n$ sum to zero.

I check this against the dipole relation. A dilation $\varepsilon$ stretches six bonds per atom by $d\varepsilon$ and costs $3kd^2\varepsilon^2$, while elasticity gives $\frac92\Omega B\varepsilon^2$. With $\Omega=a^3/4$ this yields
\begin{equation}
B=\frac{4k}{3a} .
\label{Bk}
\end{equation}
For the twelve neighbours $\sum n_in_j=4\delta_{ij}$, so $P=4F_0d=2k\eta d^2=k\eta a^2$. Relation \eqref{Pcubic} gives $3(a^3/4)(4k/3a)\eta=k\eta a^2$, which is the same.

I evaluate $\mathbf W$ along $[100]$, where $\mathbf Q=(2\pi/a)(h,0,0)$. Neighbours with $R_x=0$ drop out of both $D$ and the force sum. The other eight have $R_x=\pm a/2$, $n_x^2=1/2$ and $\mathbf Q\cdot\mathbf R=\pm\pi h$. For the springs $\Phi(\mathbf R)=-k\,\mathbf n\mathbf n^{T}$ on neighbours, and \eqref{trans} gives $\Phi(\mathbf 0)$. Therefore
\begin{equation}
D=k\sum\mathbf n\mathbf n^{T}\left(1-\cos\mathbf Q\cdot\mathbf R\right)=k(1-\cos\pi h)\,\mathrm{diag}(4,2,2) .
\label{Dline}
\end{equation}
The off-diagonal elements cancel between neighbours with opposite $n_y$ or $n_z$. This matrix is positive definite unless $h$ is an even integer. The force sum points along $x$ and equals
\begin{equation}
\sum F_x\sin(\mathbf Q\cdot\mathbf R)=\frac{8F_0}{\sqrt2}\sin\pi h=2k\eta a\sin\pi h .
\label{Sline}
\end{equation}
Dividing, and using $\sin\pi h/(1-\cos\pi h)=\cot(\pi h/2)$, I get
\begin{equation}
W_x=\frac{a\eta}{2}\cot\frac{\pi h}{2},\qquad
\mathbf Q\cdot\mathbf W=\pi h\,\eta\cot\frac{\pi h}{2} .
\label{Wline}
\end{equation}
The spring constant has cancelled. The intensity along this line is
\begin{equation}
I(h)=Nc(1-c)\,\alpha(h)\left[\Delta f-\bar f\,\pi h\,\eta\cot\frac{\pi h}{2}\right]^2 .
\label{Iline}
\end{equation}

Every integer $h_0$ gives a symmetric centre, because $(2h_0,0,0)$ is a reciprocal-lattice point of fcc. I set $h=h_0+t$ and look at the two kinds of centre for $\eta>0$ and positive $\bar f$, $\Delta f$.

\emph{Odd $h_0>0$.} This is the place of a short-range-order maximum of $\alpha$ at $(100)$ and equivalent points, if the alloy has one. There $\cot(\pi h/2)=-\tan(\pi t/2)$, and the bracket becomes
\begin{equation}
\Delta f+\bar f\,\pi\eta\,(h_0+t)\tan\frac{\pi t}{2} .
\label{oddbracket}
\end{equation}
If $\alpha$ is positive and differentiable at the centre, its slope vanishes there by symmetry. The logarithmic slope of the intensity comes from the bracket alone:
\begin{equation}
\left.\frac{d\ln I}{dt}\right|_{t=0}=\pi^2h_0\,\eta\,\frac{\bar f}{\Delta f} .
\label{slope}
\end{equation}
It is positive, so the intensity still rises towards larger $Q$ at the point where $\alpha$ is stationary.

\emph{Even $h_0>0$.} This is a Bragg point. Here $\cot(\pi h/2)=\cot(\pi t/2)$, so for small $t>0$ the product $\boldsymbol\kappa\cdot\mathbf W$ tends to $2\eta$ and $\mathbf Q_0\cdot\mathbf W$ to $2\eta h_0/t$. If $\Delta f>2\eta\bar f$ and $\alpha>0$, \eqref{skew} is negative, and the side of smaller $Q$ is the stronger one. The skew thus has opposite signs at the two kinds of centre.

\subsection*{Illustration: Au in disordered Cu$_3$Au}

I take B = Au and A = Cu with $c=0.25$. For the disordered crystal I use a model with the springs above. I assume that its lattice constant and bulk modulus equal the values compiled by Nepal (2019) for the ordered L1$_2$ compound, $a=3.75$ \AA\ and $B=151.83$ GPa. The slope $\eta=0.12$ is assumed, and so are the constant scattering factors $f_A=25$ and $f_B=70$ in electron units. These give $\bar f=36.25$ and $\Delta f=45$.

From \eqref{Bk}, \eqref{Pcubic} and \eqref{F0} the model has $k=42.7$ N/m, a force dipole $P=4.50$ eV and a Kanzaki force $F_0=0.424$ eV/\AA\ per neighbour.

I compare the two points $h=1\pm t$ with $t=0.1$ about $(100)$. They lie at $Q=1.84$ \AA$^{-1}$ and $Q=1.51$ \AA$^{-1}$. Equation \eqref{Wline} gives $W_x=3.56$ pm at the lower point and the opposite value at the upper one. The bracket of \eqref{Iline} is then 47.4 at the upper point and 43.1 at the lower one.

The factor $\alpha$ is the same at both points and, if it is not zero there, cancels in the ratio
\begin{equation}
\frac{I(1+t)}{I(1-t)}=\left[\frac{\Delta f+\bar f\,\pi\eta(1+t)\tan(\pi t/2)}{\Delta f-\bar f\,\pi\eta(1-t)\tan(\pi t/2)}\right]^2 .
\label{ratio}
\end{equation}
Its value is 1.21. In this model the diffuse intensity on the side of larger $Q$ exceeds that on the other side by 21\,\%, whatever the short-range order.